**Polaron shift in a quantum well: one intermediate subband against all**

The program computes the second-order shift \(-\alpha\hbar\omega S(L)\) of an electron at rest in the lowest subband of a well with infinite barriers, coupled to bulk LO phonons. Here \(\alpha\) is the Fröhlich constant, \(\hbar\omega\) the phonon energy and \(L\) the width in units of \(r_p=\sqrt{\hbar/2m\omega}\). It asserts that single-subband terms agree with the three-dimensional wavevector integral, and that the explicit subband sum agrees with the resolvent of the well. It also asserts the sum rule, the narrow-well limit \(\pi/2\), the one-subband law \((3\ln L+C)/L\), and the approach of the full sum to the bulk value. Further assertions cover the distribution over subbands, the weak coupling of subbands 1 and 3, and the coupling constant in SI units. For rough GaAs parameters the output shows a 100 nm well with −0.79 meV from one subband and −2.58 meV from all, the latter equal to the bulk shift within 0.3 %. About 25 subbands are needed there for 90 % of the shift. The last part estimates the effects of finite barriers and confined phonons, and gives typical scales for temperature, band filling and electric field. Its figure for nonparabolicity leaves out the band-state overlap and is therefore much too large: with the overlap, the same two-band model gives only about +6 % at this cut-off.

## Check in Python

```python
"""Polaron shift of the lowest subband in a quantum well (infinite barriers,
bulk LO phonons, second order in the Froehlich coupling, electron at rest).

Result under test: shift = -alpha*hbar*omega*S(L).
  Lowest subband alone as intermediate state: S -> (3 ln L + C)/L -> 0.
  All subbands:  S -> arcsin(k)/k + 2 pi^2 (1/2 - ln 2)/L^3 -> 1, k = pi/L.
Symbols: L well width in polaron lengths r_p = sqrt(hbar/(2 m omega));
q in-plane phonon wavevector in 1/r_p; n subband index; energies in
hbar*omega; alpha the Froehlich coupling constant.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

pi = np.pi
LOG_Q = np.linspace(np.log(1e-6), np.log(1e6), 260)
Q = np.exp(LOG_Q)
DQ = (LOG_Q[1] - LOG_Q[0]) * Q          # trapezoidal rule in ln q


def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def pair_weight(n, q, L):
    """Closed form of the double integral of phi_n phi_1 exp(-q|z-z'|)."""
    n = np.asarray(n)
    ga = 1 / (q * q + ((n - 1) * pi / L) ** 2)
    gb = 1 / (q * q + ((n + 1) * pi / L) ** 2)
    norm = np.where(n == 1, L, L / 2)
    edge = np.where(n % 2 == 1, -np.expm1(-q * L), 1 + np.exp(-q * L))
    return (2 * q * (norm * ga + L / 2 * gb)
            - 2 * q * q * edge * (ga - gb) ** 2) / L ** 2


def subband_terms(n, L):
    """Contribution to S of each intermediate subband in the array n."""
    n = np.atleast_1d(n)[:, None]
    gap = (n ** 2 - 1) * (pi / L) ** 2
    return np.sum(DQ * pair_weight(n, Q, L) / (1 + Q ** 2 + gap), axis=1)


def term_from_definition(n, L):
    """Same contribution from the 3D wavevector integral, numerical overlaps."""
    x, w = unit_gauss(200)
    density = 2 * np.sin(n * pi * x) * np.sin(pi * x)
    log_z = np.linspace(-16, np.log(40), 500)
    qz = np.exp(log_z)
    overlap = np.exp(1j * qz[:, None] * x * L) @ (w * density)
    log_p = np.linspace(-23, 12, 600)
    p2 = np.exp(2 * log_p)
    gap = (n ** 2 - 1) * (pi / L) ** 2
    inner = np.sum(p2 / ((p2 + qz[:, None] ** 2) * (1 + gap + p2)), axis=1)
    inner *= log_p[1] - log_p[0]
    return 2 / pi * (log_z[1] - log_z[0]) * np.sum(
        qz * abs(overlap) ** 2 * inner)


def all_subbands(L, final=1, confined=False):
    """S from the resolvent of the well, with no subband sum.
    final=3 gives the coupling of subbands 1 and 3; confined=True keeps only
    phonons whose potential vanishes at the walls."""
    kappa = np.sqrt(1 + Q ** 2 - (pi / L) ** 2 + 0j)
    reach = np.minimum(L, 40 / (Q + kappa.real))[:, None, None]
    x, wx = unit_gauss(40)
    y, wy = unit_gauss(80)
    d = reach * x[None, :, None]
    low = (L - d) * y
    high = low + d
    room = L - high

    def box_kernel(rate):
        r = rate[:, None, None]
        return (np.exp(-r * d) * np.expm1(-2 * r * low)
                * np.expm1(-2 * r * room) / (-np.expm1(-2 * r * L)))

    green = box_kernel(kappa) / (2 * kappa[:, None, None])
    phonon = box_kernel(Q) if confined else np.exp(-Q[:, None, None] * d)
    states = 2 / L * (np.sin(final * pi * high / L) * np.sin(pi * low / L)
                      + np.sin(final * pi * low / L) * np.sin(pi * high / L))
    weight = reach * wx[None, :, None] * (L - d) * wy
    per_q = np.sum(weight * states * phonon * green, axis=(1, 2))
    return float(np.sum(DQ * per_q).real)


# --- single terms against the definition
for n in (1, 2, 3):
    assert abs(subband_terms(n, 5.0)[0] - term_from_definition(n, 5.0)) < 2e-5

# --- sum rule over subbands and share of the lowest one
assert abs(pair_weight(np.arange(1, 20001), 1.0, 6.0).sum() - 1) < 1e-4
assert abs(pair_weight(1, 1.0, 100.0) * 100 / 3 - 1) < 5e-3

# --- explicit subband sum (with its 1/N tail) against the resolvent
N_SUM = 4000
explicit = (subband_terms(np.arange(1, N_SUM + 1), 6.0).sum()
            + 6.0 / (pi ** 2 * (N_SUM + 0.5)))
resolvent = all_subbands(6.0)
assert abs(explicit - resolvent) < 1e-5

# --- narrow limit: both sums approach pi/2
assert abs(subband_terms(1, 0.01)[0] - pi / 2) < 0.02
assert abs(all_subbands(0.01) - pi / 2) < 0.02

# --- wide limit, lowest subband only
C_log = (quad(lambda x: float(pair_weight(1, x, 1.0)), 0, 1)[0]
         + quad(lambda x: float(pair_weight(1, x, 1.0)) - 3 / x, 1, np.inf)[0])
assert abs(200 * subband_terms(1, 200.0)[0] - 3 * np.log(200) - C_log) < 0.01

# --- wide limit, all subbands
wall = 2 * pi ** 2 * (0.5 - np.log(2))
for L, tol in ((20.0, 1e-4), (40.0, 1e-5)):
    k = pi / L
    assert abs(all_subbands(L) - np.arcsin(k) / k - wall / L ** 3) < tol

# --- distribution over subbands in a wide well
L = 60.0
for n in (10, 20, 40):
    law = np.log(1 + (L / (n * pi)) ** 2) / L
    assert abs(subband_terms(n, L)[0] / law - 1) < 1e-2


def share_law(K):
    return (K * np.log(1 + 1 / K ** 2) + 2 * np.arctan(K)) / pi


part = subband_terms(np.arange(1, 21), L).sum()
assert abs(part - share_law(20.5 * pi / L)) < 2e-3

# --- coupling of subbands 1 and 3 is a wall effect of order 1/L^3
coupling13 = all_subbands(L, final=3)
assert abs(coupling13 / (3 * wall / L ** 3) - 1) < 0.06

# --- GaAs, rough typical parameters
mass_ratio, E_lo, eps_inf, eps_s = 0.067, 0.036, 10.9, 12.9
m = mass_ratio * sc.m_e
hw = E_lo * sc.e
r_p = sc.hbar / np.sqrt(2 * m * hw)
inv_eps = 1 / eps_inf - 1 / eps_s
alpha = sc.e ** 2 * inv_eps / (8 * pi * sc.epsilon_0 * r_p * hw)
bulk_meV = alpha * E_lo * 1e3
q_si = Q * 1e9
direct = (sc.e ** 2 * hw * inv_eps / (2 * sc.epsilon_0) / (2 * pi ** 2)
          * np.sum(DQ * 1e9 / (hw + (sc.hbar * q_si) ** 2 / (2 * m))))
assert abs(direct / (alpha * hw) - 1) < 2e-5
r_nm = r_p * 1e9

print(f"GaAs input: m = {mass_ratio} m_e, LO phonon = {E_lo*1e3:.0f} meV")
print(f"GaAs input: eps_inf = {eps_inf}, eps_s = {eps_s}")
print(f"polaron length r_p = {r_nm:.3f} nm")
print(f"coupling constant alpha = {alpha:.4f}")
print(f"bulk shift = {-bulk_meV:.3f} meV")
print(f"strict 2D shift = {-bulk_meV*pi/2:.3f} meV")
print(f"constant C of the one-subband law = {C_log:.4f}")
print(f"wall coefficient 2 pi^2 (1/2 - ln 2) = {wall:.4f}")
print(f"test L = 6 r_p: S explicit = {explicit:.5f}, "
      f"resolvent = {resolvent:.5f}")
print(f"test L = 60 r_p: 1-3 coupling/(alpha hbar omega) = {-coupling13:.2e}")
print("width nm | L/r_p | one subband meV | all meV | one/all | n for 90 %")
totals = {}
for width in (5, 10, 20, 50, 100, 200):
    L = width / r_nm
    one = subband_terms(1, L)[0]
    total = all_subbands(L)
    totals[width] = total
    running = np.cumsum(subband_terms(np.arange(1, 601), L)) / total
    need = int(np.argmax(running >= 0.9)) + 1
    assert running[-1] > 0.9 and one < total
    print(f"{width:4d} | {L:6.2f} | {-one*bulk_meV:7.3f} | "
          f"{-total*bulk_meV:7.3f} | {one/total:.3f} | {need}")

L100 = 100 / r_nm
terms = subband_terms(np.arange(1, 601), L100)
print("100 nm well: n | E_n - E_1 meV | term meV | share of n and below")
for n in (1, 2, 3, 5, 10, 20, 40):
    gap = (n * n - 1) * (pi / L100) ** 2 * E_lo * 1e3
    print(f"{n:3d} | {gap:8.2f} | {-terms[n-1]*bulk_meV:.4f} | "
          f"{terms[:n].sum()/totals[100]:.3f}")
law_one = (3 * np.log(L100) + C_log) / L100
print(f"100 nm, one-subband law: {-law_one*bulk_meV:.3f} meV")
law_all = np.arcsin(pi / L100) * L100 / pi + wall / L100 ** 3
print(f"100 nm, all-subband law: {-law_all*bulk_meV:.4f} meV")

# --- size of neglected effects
barrier = 0.25
decay = sc.hbar / np.sqrt(2 * m * barrier * sc.e) * 1e9
print(f"barrier {barrier} eV (rough): decay length = {decay:.2f} nm")
for width in (10, 100):
    wider = all_subbands((width + 2 * decay) / r_nm)
    inside = all_subbands(width / r_nm, confined=True)
    assert 0 < inside < totals[width]
    print(f"{width} nm: penetration changes shift by "
          f"{100*(wider/totals[width]-1):.2f} %")
    print(f"{width} nm: confined phonons carry "
          f"{100*inside/totals[width]:.1f} % of the shift")

gap_eV, lattice_nm = 1.5, 0.565
g = gap_eV / E_lo
q_zone = 2 * pi / lattice_nm * r_nm
flat = quad(lambda q: 1 / (1 + q * q), 0, q_zone, limit=200)[0]
kane = quad(lambda q: 1 / (1 + g / 2 * (np.sqrt(1 + 4 * q * q / g) - 1)),
            0, q_zone, limit=200)[0]
print(f"nonparabolic energies without band overlap, an overestimate (gap {gap_eV} eV, zone cut-off): "
      f"{100*(kane/flat-1):+.1f} % in bulk")

absorption = (quad(lambda q: 1 / (q + 1), 0, 2, weight="cauchy", wvar=1)[0]
              + quad(lambda q: 1 / (q * q - 1), 2, np.inf)[0])
assert abs(absorption) < 1e-7            # absorption gives no shift at rest
phonons = 1 / np.expm1(hw / (sc.k * 300))
print(f"300 K: LO occupation = {phonons:.3f}, "
      f"bulk shift at rest = {-(1+phonons)*bulk_meV:.2f} meV")
split = 3 * (pi / L100) ** 2 * E_lo * 1e3
for T in (4.2, 300):
    kT = sc.k * T / sc.e * 1e3
    print(f"100 nm, {T} K: kT = {kT:.2f} meV, "
          f"population n=2 / n=1 = {np.exp(-split/kT):.3f}")
sheet = 1e10
fermi = pi * sc.hbar ** 2 * sheet * 1e4 / m / sc.e * 1e3
print(f"sheet density {sheet:.0e} cm^-2: Fermi energy = {fermi:.2f} meV")
field = split * 1e-3 / (100e-7) * 1e-3
print(f"100 nm: field with e F L = E_2 - E_1 is {field:.3f} kV/cm")
number = 2 / pi * quad(lambda q: 1 / (1 + q * q) ** 2, 0, np.inf)[0]
assert abs(number - 0.5) < 1e-7
print(f"virtual phonons in bulk = {alpha*number:.4f}")
print("tests ok")
```

Printed output:

```
GaAs input: m = 0.067 m_e, LO phonon = 36 meV
GaAs input: eps_inf = 10.9, eps_s = 12.9
polaron length r_p = 3.974 nm
coupling constant alpha = 0.0716
bulk shift = -2.577 meV
strict 2D shift = -4.047 meV
constant C of the one-subband law = -2.0289
wall coefficient 2 pi^2 (1/2 - ln 2) = -3.8126
test L = 6 r_p: S explicit = 1.03191, resolvent = 1.03191
test L = 60 r_p: 1-3 coupling/(alpha hbar omega) = 5.22e-05
width nm | L/r_p | one subband meV | all meV | one/all | n for 90 %
   5 |   1.26 |  -2.879 |  -3.121 | 0.923 | 1
  10 |   2.52 |  -2.396 |  -2.861 | 0.837 | 2
  20 |   5.03 |  -1.863 |  -2.686 | 0.694 | 5
  50 |  12.58 |  -1.197 |  -2.599 | 0.460 | 12
 100 |  25.16 |  -0.794 |  -2.583 | 0.307 | 25
 200 |  50.32 |  -0.500 |  -2.578 | 0.194 | 50
100 nm well: n | E_n - E_1 meV | term meV | share of n and below
  1 |     0.00 | -0.7938 | 0.307
  2 |     1.68 | -0.3056 | 0.426
  3 |     4.49 | -0.2241 | 0.512
  5 |    13.47 | -0.1336 | 0.630
 10 |    55.56 | -0.0513 | 0.776
 20 |   223.93 | -0.0153 | 0.879
 40 |   897.42 | -0.0040 | 0.938
100 nm, one-subband law: -0.783 meV
100 nm, all-subband law: -2.5828 meV
barrier 0.25 eV (rough): decay length = 1.51 nm
10 nm: penetration changes shift by -2.78 %
10 nm: confined phonons carry 56.5 % of the shift
100 nm: penetration changes shift by -0.01 %
100 nm: confined phonons carry 92.9 % of the shift
nonparabolic energies without band overlap, an overestimate (gap 1.5 eV, zone cut-off): +20.5 % in bulk
300 K: LO occupation = 0.331, bulk shift at rest = -3.43 meV
100 nm, 4.2 K: kT = 0.36 meV, population n=2 / n=1 = 0.010
100 nm, 300 K: kT = 25.85 meV, population n=2 / n=1 = 0.937
sheet density 1e+10 cm^-2: Fermi energy = 0.36 meV
100 nm: field with e F L = E_2 - E_1 is 0.168 kV/cm
virtual phonons in bulk = 0.0358
tests ok
```
